# Retarded dispersion energy between two neutral ground-state molecules: a program that tests the result

```python
# Casimir-Polder energy from the twelve two-photon exchange diagrams (Hartree units).
# Result: dE = -(c/2pi) int_0^inf du alphaA_ij(icu) alphaB_kl(icu) G_ik G_jl,
#   G = (-lap delta + grad grad) exp(-uR)/R; isotropic case, s = uR:
#   dE = -(c/(pi R^6)) int du alphaA alphaB exp(-2s)(3+6s+5s^2+2s^3+s^4).
# a, b: excitation energies of A, B; x, y: energies of the photons attached to the
# first and second vertex of A; S: sum of the twelve inverse denominators;
# g(x) = (a+b+x)/((a+b)(a+x)(b+x)); tau: angular mean of (delta - khat khat) exp(ik.R);
# z = kR; mode integrals carry exp(-(sigma k)^2), extrapolated to sigma = 0.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import spherical_jn, roots_laguerre, eval_genlaguerre

c = 1/const.fine_structure
def close(p, q, tol):
    assert abs(p - q) <= tol*abs(q), (p, q)
def to_zero(s, v):
    s = np.array(s)
    return np.polyfit(s/s.max(), v, len(s) - 1)[-1]
def panels(edges, n):
    t, w = np.polynomial.legendre.leggauss(n)
    lo, h = edges[:-1, None], np.diff(edges)[:, None]/2
    return (lo + h*(t + 1)).ravel(), (h*w).ravel()

# enumerate time orderings; a state is the occupation (A, B, x, y)
diagrams = []
for b1, b2 in (("x", "y"), ("y", "x")):
    photon = {"A1": "x", "A2": "y", "B1": b1, "B2": b2}
    for order in itertools.permutations(photon):
        if order.index("A1") > order.index("A2") or order.index("B1") > order.index("B2"):
            continue
        occ, states, emitter = dict(A=0, B=0, x=0, y=0), [], {}
        for v in order:
            occ[v[0]] ^= 1
            occ[photon[v]] ^= 1
            emitter.setdefault(photon[v], v[0])
            states.append(tuple(occ[q] for q in "ABxy"))
        assert states[3] == (0, 0, 0, 0)
        diagrams.append((order, b1, states[:3], emitter))
assert len(diagrams) == 12
def inv_den(d, *e):
    f = [sum(v for n, v in zip(st, e) if n) for st in d[2]]
    return 1/(f[0]*f[2]*f[1])
def S(a, b, x, y, middle=None):
    return sum(inv_den(d, a, b, x, y) for d in diagrams if middle in (None, d[2][1]))
def g(a, b, x):
    return (a + b + x)/((a + b)*(a + x)*(b + x))
M1, M2, M3 = (1, 1, 0, 0), (0, 0, 1, 1), (1, 1, 1, 1)
for order, b1, states, _ in diagrams:
    print(" ".join(order), "| B1 has", b1, "|", "".join(
        "(" + "+".join(q for n, q in zip(st, "abxy") if n) + ")" for st in states))

# exact rational identities
_, a, b, x, y = sp.field("a,b,x,y", sp.QQ)
assert S(a, b, x, y, M1) == (1/(a+x) + 1/(b+x))*(1/(a+y) + 1/(b+y))/(a+b)
assert S(a, b, x, y, M2) == (1/(a+x) + 1/(a+y))*(1/(b+x) + 1/(b+y))/(x+y)
assert S(a, b, x, y, M3) == (a+b+x+y)/((a+x)*(a+y)*(b+x)*(b+y))
assert S(a, b, x, y) == 4*(x*g(a, b, y) - y*g(a, b, x))/(x**2 - y**2)
half = lambda p, q: 4*g(a, b, p)*(1/(p+q) - 1/(p-q))
assert S(a, b, x, y) == (half(x, y) + half(y, x))/2 and S(a, b, x, y) != half(x, y)

# imaginary-frequency representation by quadrature
xi, wxi = panels(np.concatenate(([0.0], np.geomspace(1e-7, 1e5, 60))), 16)
L = lambda e: 2*e/(e**2 + xi**2)
for pa, pb, px, py in np.random.default_rng(1).uniform(0.05, 4, (20, 4)):
    close(wxi @ (L(pa)*L(pb)*L(px)*L(py))/(2*np.pi), S(pa, pb, px, py), 1e-10)
    close(wxi @ (L(pa)*L(pb)*L(px))/(4*np.pi), g(pa, pb, px), 1e-10)
    close(g(pa, pb, 1j*px).real, pa*pb/((pa**2 + px**2)*(pb**2 + px**2)), 1e-11)
pt = (0.5, 0.8, 0.3, 1.1)
print("sample a,b,x,y =", pt, "Eh")
print("S1, S2, S3 = %.6f %.6f %.6f Eh^-3" % tuple(S(*pt, m) for m in (M1, M2, M3)))
print("S twelve terms = %.6f, xi integral = %.6f Eh^-3"
      % (S(*pt), wxi @ np.prod([L(e) for e in pt], axis=0)/(2*np.pi)))
cross = S(.5, .8, .3, 1.1)*S(2., 3., .3, 1.1)/(S(.5, 3., .3, 1.1)*S(2., .8, .3, 1.1))
assert abs(cross - 1) > 1e-2
print("cross ratio with a'=2, b'=3 Eh (1 if S factorized) = %.4f" % cross)

# exact diagonalization: two two-level systems, V = sigma_x (g a + g* a^dagger)
def exact_coefficient(ea, eb, om, gA, gB):
    dims = [2, 2] + [3]*len(om)
    def emb(op, pos):
        m = np.eye(1)
        for i, d in enumerate(dims):
            m = np.kron(m, op if i == pos else np.eye(d))
        return m
    an = [emb(np.diag([1.0, np.sqrt(2)], 1), 2 + i) for i in range(len(om))]
    sx, up = np.array([[0., 1], [1, 0]]), np.diag([0., 1])
    H0 = ea*emb(up, 0) + eb*emb(up, 1) + sum(w*m.T @ m for w, m in zip(om, an))
    V = [emb(sx, p) @ sum(q*m + np.conj(q)*m.T for q, m in zip(gs, an))
         for p, gs in enumerate((gA, gB))]
    E = lambda l, m: np.linalg.eigvalsh(H0 + l*V[0] + m*V[1])[0]
    lam = np.array([0.10, 0.08, 0.06])
    return to_zero(lam**2, [(E(l, l) - E(l, 0) - E(0, l))/l**4 for l in lam])
def diagram_sums(ea, eb, om, gA, gB):
    w = np.conj(gA)*gB
    amp = lambda m, em: w[m] if em == "A" else np.conj(w[m])
    pairs = list(itertools.product(range(len(om)), repeat=2))
    directed = -sum(amp(m, d[3]["x"])*amp(n, d[3]["y"])*inv_den(d, ea, eb, om[m], om[n])
                    for m, n in pairs for d in diagrams)
    equal = -sum(w[m].real*w[n].real*S(ea, eb, om[m], om[n]) for m, n in pairs)
    return directed.real, equal
om, ph = np.array([0.8, 1.3]), np.array([1.1, 0.7])
ga, gb = np.array([0.5, 0.4]), np.array([0.45, 0.6])
print("mode model a=1, b=1.5, omega", om, "Eh, phases", ph, "rad")
print("  couplings |gA|", ga, "|gB|", gb, "Eh")
one = (1.0, 1.5, om, 1j*ga, 1j*gb*np.exp(1j*ph))
two = (1.0, 1.5, np.tile(om, 2), 1j*np.tile(ga, 2),
       1j*np.tile(gb, 2)*np.exp(1j*np.concatenate((ph, -ph))))
for name, model in (("unpaired", one), ("paired +-k", two)):
    ex, (di, eq) = exact_coefficient(*model), diagram_sums(*model)
    close(ex, di, 1e-5)
    assert (abs(eq/ex - 1) < 1e-5) if model is two else (abs(eq/ex - 1) > 1e-2)
    print("  %s: exact %.6f, 12 directed %.6f, equal numerators %.6f Eh" % (name, ex, di, eq))

# angular mean, Green tensor by differentiation, trace polynomial
tau = lambda z: (2*spherical_jn(1, z)/z, spherical_jn(0, z) - spherical_jn(1, z)/z)
Gred = lambda s: (2*(1 + s)*np.exp(-s), -(1 + s + s*s)*np.exp(-s))  # R^3 G par, perp
t, wt = np.polynomial.legendre.leggauss(60)
for z0 in (0.3, 2.0, 11.0):
    close(wt @ ((1 - t*t)*np.cos(z0*t))/2, tau(z0)[0], 1e-10)
    close(wt @ ((1 + t*t)/2*np.cos(z0*t))/2, tau(z0)[1], 1e-10)
    for i in (0, 1):
        close(Gred(-1j*z0)[i].imag, z0**3*tau(z0)[i], 1e-10)
X = sp.symbols("X0:3", real=True)
r = sp.sqrt(sum(q*q for q in X))
yuk = sp.exp(-0.7*r)/r
lap = sum(sp.diff(yuk, q, 2) for q in X)
p = np.array([0.4, -1.1, 0.9]); Rp = np.linalg.norm(p); nn = np.outer(p, p)/Rp**2
Gsym = np.array([[float((sp.diff(yuk, X[i], X[j]) - int(i == j)*lap).subs(dict(zip(X, p))))
                  for j in range(3)] for i in range(3)])
gp, gq = Gred(0.7*Rp)
assert np.allclose(Gsym, (gp*nn + gq*(np.eye(3) - nn))/Rp**3, rtol=1e-10, atol=1e-12)
poly = lambda s: 3 + 6*s + 5*s**2 + 2*s**3 + s**4
close(np.sum(Gsym**2), 2*poly(0.7*Rp)*np.exp(-1.4*Rp)/Rp**6, 1e-10)
sv = sp.symbols("s", positive=True)
far = sp.integrate(sp.expand(poly(sv)*sp.exp(-2*sv)), (sv, 0, sp.oo))
assert far == sp.Rational(23, 4)
print("int exp(-2s) poly(s) ds =", far)

# regulated mode integrals on the real axis
K = 191.0
z, wz = panels(np.concatenate(([0.0], np.geomspace(1e-4, 2, 15), np.arange(5, K + 1, 3))), 10)
tz = tau(z)
sig = 1/np.array([14.0, 18.0, 23.0, 30.0])  # sigma/R
cut = [np.exp(-(s*z)**2) for s in sig]
s0 = 1.7
for i in (0, 1):
    im = to_zero(sig**2, [2/np.pi*wz @ (z**4*tz[i]*f/(z*z + s0*s0)) for f in cut])
    close(im, Gred(s0)[i], 1e-6)
    pv = []
    for s, f in zip(sig, cut):
        h0 = s0**4*tau(s0)[i]*np.exp(-(s*s0)**2)
        pv.append(2/np.pi*(wz @ ((z**4*tz[i]*f - h0)/(z*z - s0*s0))
                           + h0*np.log((K - s0)/(K + s0))/(2*s0)))
    close(to_zero(sig**2, pv), Gred(-1j*s0)[i].real, 1e-6)
    print("R^3 G %s, uR=%.1f: modes %.6f, formula %.6f" % (("par", "perp")[i], s0, im, Gred(s0)[i]))
def direct(Smat, R, channels):
    vals = []
    for f in cut:
        vs = [(m, wz*z**3*f*(q0*tz[0] + q1*tz[1])) for m, q0, q1 in channels]
        vals.append(sum(m*(v @ Smat @ v) for m, v in vs))
    return -(c/np.pi)**2/R**8*to_zero(sig**2, vals)

# oriented model dipoles, R along the third axis
ea, eb = 0.5, 0.8
muA, muB = np.array([0.6, 0.0, 0.8]), np.array([-0.5, 0.5, 1.0])
par, perp = muA[2]*muB[2], muA[:2] @ muB[:2]
print("model a=%.1f b=%.1f Eh, muA" % (ea, eb), muA, "muB", muB, "e*bohr")
share = {}
for R in (3.0, 300.0, 50000.0):
    w = c*z/R
    parts = [direct(S(ea, eb, w[:, None], w[None, :], m), R, [(1, par, perp)])
             for m in (M1, M2, M3)]
    Gi, Gr = Gred(xi*R/c), Gred(-1j*z)
    imag = -wxi @ (L(ea)*L(eb)*(par*Gi[0] + perp*Gi[1])**2)/(2*np.pi*R**6)
    real = -2*c/(np.pi*R**7)*to_zero(sig**2, [
        wz @ (g(ea, eb, w)*((par*Gr[0] + perp*Gr[1])**2).imag*f*f) for f in cut])
    close(sum(parts), imag, 1e-5)
    close(real, imag, 1e-5)
    share[R] = np.array(parts)/sum(parts)
    print("R=%g bohr, aR/c=%.3f, shares S1,S2,S3 = %.3f %.3f %.3f" % (R, ea*R/c, *share[R]))
    print("  double k %.5e, real k %.5e, imaginary u %.5e Eh" % (sum(parts), real, imag))
assert abs(share[3.0][0] - 1) < 0.05 and abs(share[50000.0][1] - 1) < 0.05

# hydrogen p pseudostates, radial basis r^2 exp(-r) L_n^(4)(2r)
def hydrogen(n):
    q, wq = roots_laguerre(40)
    rr, wq = q/2, wq/2
    Ln = np.array([eval_genlaguerre(i, 4, q) for i in range(n)])
    dL = np.array([-eval_genlaguerre(i - 1, 5, q) if i else 0*q for i in range(n)])
    P, D = rr**2*Ln, (2*rr - rr**2)*Ln + 2*rr**2*dL
    nrm = np.sqrt((P*P) @ wq)[:, None]
    P, D = P/nrm, D/nrm
    H = 0.5*(D*wq) @ D.T + (P*wq*(1/rr**2 - 1/rr)) @ P.T
    e, C = eigh(H, (P*wq) @ P.T)
    return e + 0.5, (C.T @ (P @ (wq*2*rr**2)))**2/3
En, m2 = hydrogen(8)
london = lambda e, m: 6*np.sum(np.outer(m, m)/(e[:, None] + e[None, :]))
alpha0, C6 = np.sum(2*m2/En), london(En, m2)
alpha = sum(m*L(e) for e, m in zip(En, m2))
close(alpha0, 4.5, 1e-9)
close(np.sum(2*En*m2), 1.0, 1e-9)
close(C6, london(*hydrogen(16)), 1e-5)
close(3/np.pi*wxi @ alpha**2, C6, 1e-9)
C7 = float(far)*c*alpha0**2/np.pi
cp = lambda R: -wxi @ (alpha**2*np.exp(-2*xi*R/c)*poly(xi*R/c))/(np.pi*R**6)
close(-cp(0.5)*0.5**6, C6, 1e-4)
close(-cp(1e6)*1e42, C7, 1e-5)
print("c = %.6f a.u." % c)
print("H excitation energies (Eh):", " ".join("%.4f" % e for e in En))
print("H mu_z^2 (e^2 bohr^2):", " ".join("%.2e" % m for m in m2))
print("alpha(0) = %.6f bohr^3, sum f = %.6f" % (alpha0, np.sum(2*En*m2)))
print("C6 = %.5f Eh bohr^6, C7 = %.2f Eh bohr^7" % (C6, C7))
print("crossing of asymptotes C7/C6 = %.1f bohr, c/E_lowest = %.1f bohr" % (C7/C6, c/En[0]))
for R in (20.0, 300.0, 5000.0):
    print("R=%g bohr: dE = %.5e Eh, dE/(-C6/R^6) = %.4f, dE/(-C7/R^7) = %.4f"
          % (R, cp(R), -cp(R)*R**6/C6, -cp(R)*R**7/C7))
R = 300.0
w = c*z/R
Stot = sum((1 if i == j else 2)*m2[i]*m2[j]*S(En[i], En[j], w[:, None], w[None, :])
           for i in range(len(En)) for j in range(i + 1))
dE = direct(Stot, R, [(1, 1.0, 0.0), (2, 0.0, 1.0)])
close(dE, cp(R), 1e-5)
print("R=300 bohr, twelve diagrams, double k integral: %.5e Eh" % dE)
print("R=300 bohr = %.3f nm, dE = %.4e eV" % (
    R*const.physical_constants["Bohr radius"][0]*1e9,
    cp(R)*const.physical_constants["Hartree energy in eV"][0]))
print("checks complete")
```

It prints:

```
A1 A2 B1 B2 | B1 has x | (a+x)(x+y)(b+y)
A1 B1 A2 B2 | B1 has x | (a+x)(a+b)(b+y)
A1 B1 B2 A2 | B1 has x | (a+x)(a+b)(a+y)
B1 A1 A2 B2 | B1 has x | (b+x)(a+b)(b+y)
B1 A1 B2 A2 | B1 has x | (b+x)(a+b)(a+y)
B1 B2 A1 A2 | B1 has x | (b+x)(x+y)(a+y)
A1 A2 B1 B2 | B1 has y | (a+x)(x+y)(b+x)
A1 B1 A2 B2 | B1 has y | (a+x)(a+b+x+y)(b+x)
A1 B1 B2 A2 | B1 has y | (a+x)(a+b+x+y)(a+y)
B1 A1 A2 B2 | B1 has y | (b+y)(a+b+x+y)(b+x)
B1 A1 B2 A2 | B1 has y | (b+y)(a+b+x+y)(a+y)
B1 B2 A1 A2 | B1 has y | (b+y)(x+y)(a+y)
sample a,b,x,y = (0.5, 0.8, 0.3, 1.1) Eh
S1, S2, S3 = 1.912150 1.922420 1.009270 Eh^-3
S twelve terms = 4.843840, xi integral = 4.843840 Eh^-3
cross ratio with a'=2, b'=3 Eh (1 if S factorized) = 1.0516
mode model a=1, b=1.5, omega [0.8 1.3] Eh, phases [1.1 0.7] rad
  couplings |gA| [0.5 0.4] |gB| [0.45 0.6 ] Eh
  unpaired: exact -0.036358, 12 directed -0.036358, equal numerators -0.065725 Eh
  paired +-k: exact -0.262901, 12 directed -0.262901, equal numerators -0.262901 Eh
int exp(-2s) poly(s) ds = 23/4
R^3 G par, uR=1.7: modes 0.986491, formula 0.986491
R^3 G perp, uR=1.7: modes -1.021201, formula -1.021201
model a=0.5 b=0.8 Eh, muA [0.6 0.  0.8] muB [-0.5  0.5  1. ] e*bohr
R=3 bohr, aR/c=0.011, shares S1,S2,S3 = 0.985 0.007 0.007
  double k -3.80875e-03, real k -3.80875e-03, imaginary u -3.80875e-03 Eh
R=300 bohr, aR/c=1.095, shares S1,S2,S3 = 0.449 0.350 0.201
  double k -2.77464e-15, real k -2.77464e-15, imaginary u -2.77464e-15 Eh
R=50000 bohr, aR/c=182.434, shares S1,S2,S3 = 0.005 0.990 0.005
  double k -1.47738e-30, real k -1.47738e-30, imaginary u -1.47738e-30 Eh
c = 137.035999 a.u.
H excitation energies (Eh): 0.3750 0.4484 0.5161 0.6438 0.8874 1.3991 2.7260 8.2042
H mu_z^2 (e^2 bohr^2): 5.55e-01 1.21e-01 1.27e-01 1.06e-01 6.15e-02 2.38e-02 4.93e-03 2.90e-04
alpha(0) = 4.500000 bohr^3, sum f = 1.000000
C6 = 6.49903 Eh bohr^6, C7 = 5078.99 Eh bohr^7
crossing of asymptotes C7/C6 = 781.5 bohr, c/E_lowest = 365.4 bohr
R=20 bohr: dE = -1.01409e-07 Eh, dE/(-C6/R^6) = 0.9986, dE/(-C7/R^7) = 0.0256
R=300 bohr: dE = -7.77989e-15 Eh, dE/(-C6/R^6) = 0.8727, dE/(-C7/R^7) = 0.3350
R=5000 bohr: dE = -6.34948e-23 Eh, dE/(-C6/R^6) = 0.1527, dE/(-C7/R^7) = 0.9767
R=300 bohr, twelve diagrams, double k integral: -7.77989e-15 Eh
R=300 bohr = 15.875 nm, dE = -2.1170e-13 eV
checks complete
```
